\section*{What spherical valleys hide in first-order intervalley scattering}

The assumption I want to test is that both valleys are spherical, with one mass $m$. The case is the TA $f$ phonon in silicon, which I treat as a model: equivalent valleys lie in pairs on the three cubic axes, and an $f$ process takes an electron from a valley on one axis to one on a perpendicular axis. Each initial valley therefore has four final valleys. I set the zero-order coupling to this phonon to zero and keep the first-order term.

\subsection*{The spherical result}

I measure $\mathbf k$ and $\mathbf k'$ from the minima of the initial and final valleys, and energies $E$ and $E'$ from the common band edge. Then $\mathbf q=\mathbf k'-\mathbf k$ is the departure from the fixed wavevector joining the two minima, not the full phonon wavevector. For crystal volume $V$, density $\rho$, one phonon branch of constant frequency $\omega$ and an isotropic first-order constant $D_1$ (an energy),
\begin{equation}
|g|^2=\frac{\hbar D_1^2q^2}{2\rho V\omega}.
\end{equation}
With $E_\pm=E\pm\hbar\omega$, $N_+=N$ for absorption, $N_-=N+1$ for emission and $N=1/(e^{\hbar\omega/k_BT}-1)$, the golden rule for one final valley, with spin conserved, reads
\begin{equation}
\frac1{\tau(\mathbf k)}=\frac{2\pi}{\hbar}\sum_{\pm}N_\pm\sum_{\mathbf k'}|g|^2\,\delta(E'-E_\pm).
\end{equation}
The emission term is present for $E>\hbar\omega$ and absent below.

For parabolic spherical valleys the angular average of $q^2$ is $k^2+k'^2=2m(E+E_\pm)/\hbar^2$. The density of final states per spin and volume is $m^{3/2}\sqrt{E_\pm}/(\sqrt2\,\pi^2\hbar^3)$. Multiplying the factors gives
\begin{equation}
\frac1{\tau_s}=\frac{\sqrt2\,m^{5/2}D_1^2}{\pi\rho\hbar^5\omega}
\left[N\sqrt{E+\hbar\omega}\,(2E+\hbar\omega)+(N+1)\sqrt{E-\hbar\omega}\,(2E-\hbar\omega)\right].
\end{equation}
For $E\gg\hbar\omega$ the bracket tends to $2(2N+1)E^{3/2}$.

The mass has entered twice: as $m^{3/2}$ from counting final states, and as one more power of $m$ from converting $q^2$ into energy. An ellipsoid need not supply the same mean mass to both.

\subsection*{Dropping the assumption}

I now give each valley a mass $m_l$ along its axis and $m_t$ across it, and define
\begin{equation}
m_d=(m_lm_t^2)^{1/3},\qquad \bar m=\frac{m_l+2m_t}{3}.
\end{equation}
On the final energy shell I write $k'_a=\sqrt{2m_aE_\pm}\,n'_a/\hbar$ along each principal axis $a$, with $\mathbf n'$ a unit vector. This scaling turns the ellipsoid into a sphere, so final states are spread uniformly over the directions of $\mathbf n'$, and their density contains $m_d^{3/2}$. Since $\langle n_a'^2\rangle=1/3$,
\begin{equation}
\langle k'^2\rangle=\frac{2\bar mE_\pm}{\hbar^2}.
\end{equation}
The cross term $-2\mathbf k\cdot\mathbf k'$ averages to zero because $\mathbf n'$ and $-\mathbf n'$ carry equal weight. The orientation of the final valley drops out, so all four $f$ valleys contribute equally.

The initial state is not averaged yet. Let $c$ be the component of its scaled unit vector along its own valley axis. Then
\begin{equation}
k^2=\frac{2\mu E}{\hbar^2},\qquad \mu(c)=m_t+(m_l-m_t)c^2,
\end{equation}
and the rate into one final valley becomes
\begin{equation}
\frac1{\tau(E,c)}=\frac{\sqrt2\,m_d^{3/2}D_1^2}{\pi\rho\hbar^5\omega}
\sum_\pm N_\pm\sqrt{E_\pm}\left[\mu(c)E+\bar mE_\pm\right].
\end{equation}
So two electrons of equal energy can scatter at different rates. With a constant vertex in place of $q^2$, the sum over final states would leave $m_d^{3/2}$ alone and no dependence on $c$.

For a population spread uniformly over the initial energy shell, $\langle c^2\rangle=1/3$ and $\mu$ averages to $\bar m$. The bracket of the spherical formula returns intact. Compared with that formula at $m=m_d$, the averaged rate is multiplied by
\begin{equation}
R=\frac{\bar m}{m_d}.
\end{equation}
This factor contains neither $E$ nor $T$. It therefore survives any further average over a distribution that depends on energy alone, and the energy dependence cannot reveal it.

\subsection*{The first correction}

To expand at fixed density of states, I hold $m_d$ constant and use $s=\ln(m_l/m_t)$. Then $m_l=m_de^{2s/3}$, $m_t=m_de^{-s/3}$ and
\begin{equation}
R=\frac{e^{2s/3}+2e^{-s/3}}{3}=1+\frac{s^2}{9}+\frac{s^3}{81}+\dots
\end{equation}
The linear term cancels: one axis gains $2s/3$ while two axes lose $s/3$ each. The first correction to the averaged rate is thus $+s^2/9$. By the inequality of arithmetic and geometric means $R\ge1$, so the spherical formula with $m=m_d$ never overestimates this average.

For a single state the cancellation fails. Expanding $\mu$ to first order gives
\begin{equation}
\frac{\tau_s}{\tau(E,c)}-1\simeq s\left(c^2-\frac13\right)
\frac{E\sum_\pm N_\pm\sqrt{E_\pm}}{\sum_\pm N_\pm\sqrt{E_\pm}\,(E+E_\pm)}.
\end{equation}
Its shell average vanishes, as it must if $R$ has no linear term.

\subsection*{Size for the TA $f$ phonon}

I assume $m_l=0.9\,m_e$ and $m_t=0.2\,m_e$, where $m_e$ is the free-electron mass. These give $m_d=0.330\,m_e$, $\bar m=0.433\,m_e$ and $s=1.50$. For the shell-averaged rate I find:
\begin{itemize}
\item quadratic term alone: an increase of 25.1\%;
\item quadratic and cubic terms: 29.3\%;
\item closed form $R-1$: 31.2\%.
\end{itemize}
The leading term has the right sign but falls short of the closed form.

For an absolute rate I also assume $\hbar\omega=20$ meV, $D_1=3$ eV and $\rho=2300$ kg\,m$^{-3}$. At $T=300$ K and $E=60$ meV the spherical formula gives 25.8 ns$^{-1}$ per final valley. The ellipsoids raise the shell average to 33.8 ns$^{-1}$. Summed over the four $f$ valleys, that is 135 ns$^{-1}$ instead of 103 ns$^{-1}$.

The average conceals a larger spread. At the same energy, a state on the long axis ($c=1$) scatters 2.04 times as fast as the spherical formula says. A state on a short axis ($c=0$) scatters 0.946 times as fast. Their mutual ratio is 2.16. The linear estimate would give factors of 1.52 and 0.740, too low in both cases, so for individual states I keep the closed form.

\subsection*{What I take from this}

If I want to keep a single mass, $m_d$ is the wrong one for the averaged first-order rate. Matching the prefactor requires
\begin{equation}
m_*=\left(m_d^{3/2}\bar m\right)^{2/5},
\end{equation}
which is $0.368\,m_e$ in this model. If I instead insert $m_d$ and fit $D_1$ to a given averaged rate, the missing factor moves into the coupling, and the fitted $D_1$ comes out too large by $\sqrt R=1.15$.

These statements hold for parabolic ellipsoids, constant $\omega$ and an isotropic vertex. Within those premises, replacing the last factor of $m$ by $\bar m$ repairs the averaged rate, while the rate of an individual state still needs $\mu(c)$.